**Wigner transport equation: classical drift in a quadratic potential**

The program concerns the Wigner function $f(x,k)$ of an electron with constant mass $m$ in a potential $V(x)$, where $x$ is position and $k$ wave number. It asserts that a numerically propagated two-packet Schrödinger state obeys the transport equation with the analytic kernel of a Gaussian barrier; the largest residual is $3.6\times10^{-5}$ of the largest rate of change. It asserts that for a parabola the full potential term equals $(\partial V/\partial x)(\partial f/\partial k)/\hbar$, and that the gradient series reproduces the direct integral for a fifth-degree potential. It further asserts that a partly negative $f$ is carried unchanged along classical trajectories of the parabolic barrier, and that the Schrödinger and classical crossing probabilities at 60 fs agree (0.387105 and 0.387106). For a finite Gaussian barrier and for a clipped parabola, it asserts that the potential term departs from the classical drift, here by 13 % and 20 % at the chosen point. In the Gaussian barrier the output gives a crossing probability of 0.340 from the Schrödinger equation and 0.329 from classical transport of the same initial $f$. The program also sizes neglected effects for rough InGaAs channel values, among them band nonparabolicity and optical phonon emission.

## Numerical check

```python
# RESULT UNDER TEST
# The Wigner function f(x,k) = int ds exp(-iks) rho(x+s/2,x-s/2) obeys
#   df/dt + (hbar k/m) df/dx = Q[f],
#   Q = (1/(i hbar)) int ds exp(-iks) [V(x+s/2)-V(x-s/2)] rho(x+s/2,x-s/2),
# and for a potential V at most quadratic in x, Q = (dV/dx)(df/dk)/hbar exactly.
# Symbols: x position (nm), k wave number (1/nm), s separation (nm),
# rho density matrix, m effective mass. Energies in eV, times in fs.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ndtr, ndtri

# ---------- rough typical values for an InGaAs n-channel ----------
mass_ratio, gap = 0.042, 0.74
barrier, length = 0.05, 15.0
start, sigma, k_start = -20.0, 5.0, 0.28
phonon, eps_high, eps_static = 0.034, 11.6, 13.9
temperature, sheet_density = 300.0, 1e12        # K, cm^-2

mass = mass_ratio * const.m_e
hbar = const.hbar / const.e * 1e15              # eV fs
h2m = const.hbar**2 / mass / const.e * 1e18     # hbar^2/m in eV nm^2
omega = np.sqrt(2 * barrier * h2m) / length / hbar   # 1/fs
beta = hbar * omega / h2m                       # m*omega/hbar, 1/nm^2
sigma_k = 1 / (2 * sigma)

n_grid, dx = 8192, 0.15
x = (np.arange(n_grid) - n_grid // 2) * dx
k_fft = 2 * np.pi * np.fft.fftfreq(n_grid, dx)
kinetic = h2m * k_fft**2 / 2


def parabola(y):
    return -barrier * (y / length)**2


def gauss_barrier(y):
    return barrier * (np.exp(-(y / length)**2) - 1)


def clipped(y):
    return np.maximum(parabola(y), -barrier)


def packet(y, centre, k0):
    return ((2 * np.pi * sigma**2)**-0.25
            * np.exp(-(y - centre)**2 / (4 * sigma**2) + 1j * k0 * (y - centre)))


def two_packets(y):
    return (packet(y, start, k_start) + packet(y, 5.0, 0.10)) / cat_norm


cat_norm = 1.0
cat_norm = np.sqrt(np.sum(abs(two_packets(x))**2) * dx)


def evolve(psi, potential, kin, duration, steps):
    dt = duration / steps
    half = np.exp(-0.5j * potential * dt / hbar)
    full = np.exp(-1j * kin * dt / hbar)
    for _ in range(steps):
        psi = half * np.fft.ifft(full * np.fft.fft(half * psi))
    return psi


lag = np.arange(-1200, 1201)
sep = 2 * lag * dx


def wigner(psi, i, k, weight=1.0):
    """Quadrature over s of exp(-iks)*weight(s)*psi(x+s/2)*conj(psi(x-s/2))."""
    corr = psi[i + lag] * np.conj(psi[i - lag]) * weight
    return (2 * dx * np.exp(-1j * np.outer(k, sep)) @ corr).real


def potential_term(psi, i, k, pot):
    diff = pot(x[i] + sep / 2) - pot(x[i] - sep / 2)
    return wigner(psi, i, k, diff / (1j * hbar))


def index_of(position):
    return n_grid // 2 + int(round(position / dx))


def right_side(psi):
    density = abs(psi)**2 * dx
    return density[x > 0].sum() + 0.5 * density[n_grid // 2]


# ---------- transport equation with a nonlocal kernel ----------
cat = two_packets(x)
k_grid = np.arange(-1.5, 2.0, 0.005)
chosen = np.arange(240, 440, 10)
k_test = k_grid[chosen]
dt = 0.05
later = evolve(cat, gauss_barrier(x), kinetic, dt, 1)
earlier = evolve(cat, gauss_barrier(x), kinetic, -dt, 1)
equation_error = 0.0
for position in (-10.0, -3.0):
    i = index_of(position)
    f_all = wigner(cat, i, k_grid)
    density = f_all.sum() * 0.005 / (2 * np.pi)
    assert abs(density - abs(cat[i])**2) < 1e-8
    rate = (wigner(later, i, k_test) - wigner(earlier, i, k_test)) / (2 * dt)
    slope_x = (8 * (wigner(cat, i + 1, k_test) - wigner(cat, i - 1, k_test))
               - wigner(cat, i + 2, k_test) + wigner(cat, i - 2, k_test)) / (12 * dx)
    q = k_test[:, None] - k_grid[None, :]
    kernel = (4 * barrier * np.sqrt(np.pi) * length / hbar
              * np.exp(-(q * length)**2) * np.sin(2 * q * x[i]))
    q_term = kernel @ f_all * 0.005 / (2 * np.pi)
    residual = rate + h2m / hbar * k_test * slope_x - q_term
    equation_error = max(equation_error, np.max(abs(residual)) / np.max(abs(rate)))
assert equation_error < 1e-4

# ---------- quadratic potential: the full term is the classical drift ----------
i = index_of(-10.0)
h = 0.001
df_dk = (8 * (wigner(cat, i, k_test + h) - wigner(cat, i, k_test - h))
         - wigner(cat, i, k_test + 2 * h) + wigner(cat, i, k_test - 2 * h)) / (12 * h)
drift = -2 * barrier * x[i] / length**2 * df_dk / hbar
quadratic_error = (np.max(abs(potential_term(cat, i, k_test, parabola) - drift))
                   / np.max(abs(drift)))
assert quadratic_error < 1e-5

# ---------- gradient series, closed for a fifth-degree potential (hbar=1) ----------
X, K = sp.symbols("X K", real=True)
poly = sp.Rational(3, 10) * X**5 - X**4 + sp.Rational(7, 10) * X**3 + X**2
width = sp.Rational(2, 5)
f_k = sp.sqrt(sp.pi / width) * sp.exp(-(K - sp.Rational(1, 2))**2 / (4 * width))
series = sum((-1)**n / (sp.Integer(4)**n * sp.factorial(2 * n + 1))
             * sp.diff(poly, X, 2 * n + 1) * sp.diff(f_k, K, 2 * n + 1)
             for n in range(3))
series_fn, poly_fn = sp.lambdify((X, K), series), sp.lambdify(X, poly)
s_fine = np.linspace(-12, 12, 4801)
series_error = 0.0
for xv, kv in ((0.3, 0.1), (-0.8, 1.2), (1.1, -0.6)):
    integrand = (np.exp(-1j * (kv - 0.5) * s_fine - 0.4 * s_fine**2)
                 * (poly_fn(xv + s_fine / 2) - poly_fn(xv - s_fine / 2)) / 1j)
    direct = integrand.sum().real * (s_fine[1] - s_fine[0])
    series_error = max(series_error, abs(direct - series_fn(xv, kv)))
assert series_error < 1e-8

# ---------- a partly negative f is carried along classical trajectories ----------
t_carry = 30.0
cat_late = evolve(cat, parabola(x), kinetic, t_carry, 1200)
ch, sh = np.cosh(omega * t_carry), np.sinh(omega * t_carry)
s_long = np.linspace(-200, 200, 4001)
initial_f, carried_f = [], []
for x_a in (start, -7.5, 5.0):
    for k_a in np.linspace(-0.1, 0.6, 8):
        j = index_of(x_a * ch + k_a / beta * sh)
        k_b = k_a * ch + beta * x_a * sh
        x_back = x[j] * ch - k_b / beta * sh
        k_back = k_b * ch - beta * x[j] * sh
        pair = (two_packets(x_back + s_long / 2)
                * np.conj(two_packets(x_back - s_long / 2)))
        initial_f.append((np.exp(-1j * k_back * s_long) * pair).sum().real * 0.1)
        carried_f.append(wigner(cat_late, j, np.array([k_b]))[0])
initial_f, carried_f = np.array(initial_f), np.array(carried_f)
carry_error = np.max(abs(initial_f - carried_f))
assert carry_error < 1e-3 and initial_f.min() < -0.01

# ---------- size of the quantum correction at one point of the barrier ----------
single = packet(x, start, k_start)
k_line = np.linspace(k_start - 0.6, k_start + 0.6, 241)
z = x[i] / length
g = np.exp(-z**2)
first = wigner(single, i, k_line, -1j * sep)
third = wigner(single, i, k_line, (-1j * sep)**3)
slope_par = -2 * barrier * x[i] / length**2
slope_gau = -2 * z * barrier * g / length
third_gau = (12 * z - 8 * z**3) * barrier * g / length**3


def relative_gap(pot, slope, extra=0.0):
    classical = slope * first / hbar
    gap_term = potential_term(single, i, k_line, pot) - classical - extra
    return np.linalg.norm(gap_term) / np.linalg.norm(classical)


gap_parabola = relative_gap(parabola, slope_par)
gap_clipped = relative_gap(clipped, slope_par)
gap_gauss = relative_gap(gauss_barrier, slope_gau)
gap_gauss_next = relative_gap(gauss_barrier, slope_gau, -third_gau * third / (24 * hbar))
assert gap_parabola < 1e-8
assert gap_clipped > 0.02 and gap_gauss > 0.02
assert gap_gauss_next < gap_gauss

# ---------- crossing of the parabolic barrier ----------
t_par = 60.0
par_late = evolve(single, parabola(x), kinetic, t_par, 1200)
p_par_quantum = right_side(par_late)
ch, sh = np.cosh(omega * t_par), np.sinh(omega * t_par)
mean_late = start * ch + k_start / beta * sh
std_late = np.hypot(sigma * ch, sigma_k / beta * sh)
p_par_classical = ndtr(mean_late / std_late)
assert abs(p_par_quantum - p_par_classical) < 2e-5
p_par_final = ndtr((k_start + beta * start) / np.hypot(sigma_k, beta * sigma))


def critical_k(y, pot):
    return -np.sign(y) * np.sqrt(np.maximum(-2 * pot(y) / h2m, 0))


def classical_crossing(pot, k0):
    weight = abs(packet(x, start, k0))**2 * dx
    return np.sum(weight * ndtr((k0 - critical_k(x, pot)) / sigma_k))


assert abs(classical_crossing(parabola, k_start) - p_par_final) < 1e-6

# ---------- finite Gaussian barrier with the same curvature at its top ----------
centre_energy = h2m * k_start**2 / 2 + parabola(start)
k_gauss = np.sqrt(2 * (centre_energy - gauss_barrier(start)) / h2m)
p_gau_classical = classical_crossing(gauss_barrier, k_gauss)
u = ndtri((np.arange(100) + 0.5) / 100)
xs, ks = np.meshgrid(start + sigma * u, k_gauss + sigma_k * u)
predicted = ks > critical_k(xs, gauss_barrier)
step = 0.5


def kick(y):
    return 2 * barrier * y / length**2 * np.exp(-(y / length)**2) / hbar


for _ in range(800):
    ks = ks + 0.5 * step * kick(xs)
    xs = xs + step * h2m / hbar * ks
    ks = ks + 0.5 * step * kick(xs)
assert np.mean((xs > 0) != predicted) < 2e-3

launch = packet(x, start, k_gauss)
p_gau_quantum = right_side(evolve(launch, gauss_barrier(x), kinetic, 300.0, 3000))
p_gau_check = right_side(evolve(launch, gauss_barrier(x), kinetic, 250.0, 1250))
assert abs(p_gau_quantum - p_gau_check) < 5e-4

# ---------- effects left out of the model ----------
alpha = (1 - mass_ratio)**2 / gap               # two-band estimate, 1/eV
kinetic_np = (np.sqrt(1 + 2 * alpha * h2m * k_fft**2) - 1) / (2 * alpha)
p_gau_np = right_side(evolve(launch, gauss_barrier(x), kinetic_np, 300.0, 3000))

thermal = const.k * temperature / const.e
energy = h2m * k_start**2 / 2
w_ph = phonon * const.e / const.hbar
n_ph = 1 / np.expm1(phonon / thermal)
polar = 1 / eps_high - 1 / eps_static
k_in = k_start * 1e9
k_out = np.sqrt(2 * mass * (energy - phonon) * const.e) / const.hbar
# dimensionless integrand, so that the quadrature tolerances are meaningful
k_ratio = k_out / k_in
angular = quad(lambda c: 1 / (1 + k_ratio**2 - 2 * k_ratio * c), -1, 1)[0] / k_in**2
coupling = const.e**2 * const.hbar * w_ph * polar / (2 * const.epsilon_0)
emission = (2 * np.pi / const.hbar * coupling * (n_ph + 1)
            * mass * k_out / const.hbar**2 / (4 * np.pi**2) * angular)
velocity = const.hbar * k_in / mass
emission_closed = (const.e**2 * w_ph * polar * (n_ph + 1)
                   / (2 * np.pi * const.epsilon_0 * const.hbar * velocity)
                   * np.arcsinh(np.sqrt(energy / phonon - 1)))
assert abs(emission / emission_closed - 1) < 1e-6
emission_time = 1e15 / emission
emission_chance = 1 - np.exp(-t_par / emission_time)
fermi = np.pi * h2m * sheet_density * 1e-14
max_field = np.max(abs(np.gradient(gauss_barrier(x), dx))) * 10   # MV/cm

# ---------- report ----------
print(f"effective mass = {mass_ratio} m0; gap = {gap} eV")
print(f"barrier parameter U = {barrier} eV; length parameter L = {length} nm")
print(f"packet start = {start} nm; position spread = {sigma} nm")
print(f"packet wave number = {k_start} 1/nm; its spread = {sigma_k:.3f} 1/nm")
print(f"hbar^2/m = {h2m:.4f} eV nm^2")
print(f"hbar*Omega = {hbar*omega*1e3:.2f} meV; 1/Omega = {1/omega:.2f} fs")
print(f"beta = m*Omega/hbar = {beta:.5f} 1/nm^2")
print(f"starting kinetic energy at centre = {energy*1e3:.2f} meV")
print(f"centre energy relative to barrier top = {centre_energy*1e3:.2f} meV")
print(f"transport equation, largest relative residual = {equation_error:.1e}")
print(f"quadratic identity, largest relative error = {quadratic_error:.1e}")
print(f"fifth-degree series, largest absolute error = {series_error:.1e}")
print(f"two-packet f: most negative sampled value = {initial_f.min():.4f}")
print(f"two-packet f: largest sampled value = {initial_f.max():.4f}")
print(f"f carried for {t_carry:.0f} fs, largest error = {carry_error:.1e}")
print(f"position where Q is compared with drift = {x[i]:.2f} nm")
print(f"|Q-drift|/|drift|, parabola = {gap_parabola:.1e}")
print(f"|Q-drift|/|drift|, parabola clipped at -U = {gap_clipped:.4f}")
print(f"|Q-drift|/|drift|, Gaussian barrier = {gap_gauss:.4f}")
print(f"same after adding third-derivative term = {gap_gauss_next:.4f}")
print(f"parabola at {t_par:.0f} fs: mean x = {mean_late:.2f} nm, "
      f"spread = {std_late:.2f} nm")
print(f"parabola at {t_par:.0f} fs: P(x>0), Schroedinger = {p_par_quantum:.6f}")
print(f"parabola at {t_par:.0f} fs: P(x>0), classical f = {p_par_classical:.6f}")
print(f"parabola, long-time crossing probability = {p_par_final:.6f}")
print(f"Gaussian barrier: packet wave number = {k_gauss:.4f} 1/nm")
print(f"Gaussian barrier: crossing, Schroedinger = {p_gau_quantum:.5f}")
print(f"Gaussian barrier: crossing, classical f = {p_gau_classical:.5f}")
print(f"Gaussian barrier: quantum minus classical = "
      f"{p_gau_quantum-p_gau_classical:+.5f}")
print(f"Gaussian barrier: change with time and step = "
      f"{abs(p_gau_quantum-p_gau_check):.1e}")
print(f"nonparabolicity (two-band estimate) = {alpha:.3f} 1/eV")
print(f"Gaussian barrier: crossing, nonparabolic band = {p_gau_np:.5f}")
print(f"phonon energy = {phonon*1e3:.0f} meV; permittivities (relative) = "
      f"{eps_high}, {eps_static}")
print(f"phonon emission time at starting energy = {emission_time:.0f} fs")
print(f"chance of emission in {t_par:.0f} fs at that rate = {emission_chance:.3f}")
print(f"temperature = {temperature:.0f} K; thermal energy = {thermal*1e3:.2f} meV")
print(f"source sheet density = {sheet_density:.1e} cm^-2")
print(f"source Fermi energy (2D, zero temperature) = {fermi*1e3:.1f} meV")
print(f"largest field of Gaussian barrier = {max_field:.4f} MV/cm")
print(f"barrier drop divided by gap = {barrier/gap:.4f}")
print(f"parabola depth one late spread from top = {-parabola(std_late):.3f} eV")
print("success")
```

Running it gives:

```
effective mass = 0.042 m0; gap = 0.74 eV
barrier parameter U = 0.05 eV; length parameter L = 15.0 nm
packet start = -20.0 nm; position spread = 5.0 nm
packet wave number = 0.28 1/nm; its spread = 0.100 1/nm
hbar^2/m = 1.8143 eV nm^2
hbar*Omega = 28.40 meV; 1/Omega = 23.18 fs
beta = m*Omega/hbar = 0.01565 1/nm^2
starting kinetic energy at centre = 71.12 meV
centre energy relative to barrier top = -17.77 meV
transport equation, largest relative residual = 3.6e-05
quadratic identity, largest relative error = 3.9e-08
fifth-degree series, largest absolute error = 2.0e-12
two-packet f: most negative sampled value = -0.9990
two-packet f: largest sampled value = 1.0027
f carried for 30 fs, largest error = 7.9e-07
position where Q is compared with drift = -10.05 nm
|Q-drift|/|drift|, parabola = 5.2e-16
|Q-drift|/|drift|, parabola clipped at -U = 0.2042
|Q-drift|/|drift|, Gaussian barrier = 0.1337
same after adding third-derivative term = 0.0193
parabola at 60 fs: mean x = -15.47 nm, spread = 53.92 nm
parabola at 60 fs: P(x>0), Schroedinger = 0.387105
parabola at 60 fs: P(x>0), classical f = 0.387106
parabola, long-time crossing probability = 0.397385
Gaussian barrier: packet wave number = 0.1619 1/nm
Gaussian barrier: crossing, Schroedinger = 0.34034
Gaussian barrier: crossing, classical f = 0.32878
Gaussian barrier: quantum minus classical = +0.01157
Gaussian barrier: change with time and step = 2.5e-06
nonparabolicity (two-band estimate) = 1.240 1/eV
Gaussian barrier: crossing, nonparabolic band = 0.32231
phonon energy = 34 meV; permittivities (relative) = 11.6, 13.9
phonon emission time at starting energy = 192 fs
chance of emission in 60 fs at that rate = 0.269
temperature = 300 K; thermal energy = 25.85 meV
source sheet density = 1.0e+12 cm^-2
source Fermi energy (2D, zero temperature) = 57.0 meV
largest field of Gaussian barrier = 0.0286 MV/cm
barrier drop divided by gap = 0.0676
parabola depth one late spread from top = 0.646 eV
success
```
